**Finite quantum well with different masses: BenDaniel-Duke and plain-derivative matching**

The program computes the bound levels of a well of width \(L\) and barrier height \(V_0\), with mass \(m_w\) inside and \(m_b\) outside. With \(\psi\) and \(\psi'/m\) continuous, even states obey \((k/m_w)\tan(kL/2)=\kappa/m_b\), where \(k\) is the wave number in the well and \(\kappa\) the decay constant in the barrier. It asserts that the levels from this equation, from its odd partner, and from the equal-mass and plain-derivative models agree within \(10^{-6}\) eV with finite-element diagonalizations that impose no slope condition. It also asserts the slope ratios at the interface, the order of the levels in the three models, and the number of bound levels for two barrier heights. Further assertions cover the effective-width estimate, the orthogonality of the even states, and the flux balance at a single step. For the GaAs/Al0.3Ga0.7As inputs, the output shows that plain matching raises the three levels by 0.0044, 0.0117 and 0.0010 eV. It also shows an overlap of magnitude 0.028 between the two even states and a flux sum of 0.73 at 0.5 eV, where correct matching gives 0 and 1.

## Verification by program

```python
"""Bound states of a finite quantum well with different masses inside and outside.

Result under test: with psi and psi'/m continuous (BenDaniel-Duke), even states obey
    (k/m_w) tan(k L/2) = kappa/m_b,
and matching psi' instead of psi'/m raises every level when m_b > m_w.
Symbols: L well width, V0 barrier height, m_w and m_b masses in well and barrier
(units of the free-electron mass), k wave number in the well, kappa decay constant
in the barrier, theta = k L/2, theta0 = theta at E = V0. All three models obey
    theta = (n-1) pi/2 + arctan(s sqrt(theta0^2-theta^2)/theta),
with s = sqrt(m_w/m_b) (BenDaniel-Duke), 1 (m_w everywhere), sqrt(m_b/m_w) (plain).
Lengths are in angstrom and energies in eV unless a comment says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigsh

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
L, V0, m_w, m_b = 100.0, 0.24, 0.067, 0.092
HALF_BOX = 2000.0


def wave_number(mass, energy):
    """sqrt(2 m E) in 1/angstrom for an energy in eV."""
    return np.sqrt(2 * mass * energy / HARTREE) / BOHR


def root_theta(n, s, theta0):
    def mismatch(t):
        outside = s * np.sqrt(max(theta0**2 - t**2, 0.0))
        return t - (n - 1) * np.pi / 2 - np.arctan2(outside, t)
    return brentq(mismatch, (n - 1) * np.pi / 2, min(theta0, n * np.pi / 2),
                  xtol=1e-15, rtol=1e-15)


def finite_elements(plain, barrier_mass, barrier, h):
    """Tridiagonal matrices of the quadratic forms; no slope condition is imposed."""
    count = int(round(2 * HALF_BOX / h))
    centre = -HALF_BOX + h * (np.arange(count) + 0.5)
    inside = abs(centre) < L / 2
    mass = np.where(inside, m_w, barrier_mass)
    pot = np.where(inside, 0.0, barrier) / HARTREE
    stiff, weight = (np.ones(count), mass) if plain else (1 / mass, np.ones(count))
    step = h / BOHR
    k_diag = stiff / (2 * step) + weight * pot * step / 3
    k_off = -stiff / (2 * step) + weight * pot * step / 6
    m_diag, m_off = weight * step / 3, weight * step / 6
    return (k_diag[:-1] + k_diag[1:], k_off[1:-1],
            m_diag[:-1] + m_diag[1:], m_off[1:-1])


def fe_solve(plain, barrier_mass, h, number):
    kd, ko, md, mo = finite_elements(plain, barrier_mass, V0, h)
    K = diags([ko, kd, ko], [-1, 0, 1], format="csc")
    M = diags([mo, md, mo], [-1, 0, 1], format="csc")
    start = np.random.default_rng(0).standard_normal(len(kd))
    val, vec = eigsh(K, k=number, M=M, sigma=0.0, which="LM", v0=start, ncv=40)
    order = np.argsort(val)
    return val[order] * HARTREE, vec[:, order]


def count_below_barrier(plain, barrier):
    """Number of eigenvalues below the barrier top = number of negative pivots."""
    kd, ko, md, mo = finite_elements(plain, m_b, barrier, 1.0)
    diag = kd - barrier / HARTREE * md
    off = ko - barrier / HARTREE * mo
    pivot, negative = diag[0], int(diag[0] < 0)
    for d, o in zip(diag[1:], off):
        pivot = d - o * o / pivot
        negative += int(pivot < 0)
    return negative


# Levels from the transcendental equation
theta0 = wave_number(m_w, V0) * L / 2
n_bound = int(np.ceil(theta0 / (np.pi / 2)))
models = {"BDD": (np.sqrt(m_w / m_b), False, m_b),
          "equal": (1.0, False, m_w),
          "plain": (np.sqrt(m_b / m_w), True, m_b)}
theta, energy, slope_ratio, fe_gap = {}, {}, {}, {}
for name, (s, plain, outer_mass) in models.items():
    theta[name] = np.array([root_theta(n, s, theta0) for n in range(1, n_bound + 1)])
    energy[name] = V0 * (theta[name] / theta0) ** 2
    coarse, _ = fe_solve(plain, outer_mass, 1.0, n_bound)
    fine, vectors = fe_solve(plain, outer_mass, 0.5, n_bound)
    extrapolated = (4 * fine - coarse) / 3
    fe_gap[name] = np.max(abs(extrapolated - energy[name]))
    assert fe_gap[name] < 1e-6, (name, fe_gap[name])
    # One-sided slopes at the right interface, extrapolated from element centres
    slopes = np.diff(np.concatenate(([0.0], vectors[:, 0], [0.0])))
    i = int(round((HALF_BOX + L / 2) / 0.5))
    slope_ratio[name] = ((1.5 * slopes[i] - 0.5 * slopes[i + 1])
                         / (1.5 * slopes[i - 1] - 0.5 * slopes[i - 2]))
assert abs(slope_ratio["BDD"] - m_b / m_w) < 2e-3
assert abs(slope_ratio["plain"] - 1) < 2e-3
assert np.all(energy["BDD"] < energy["equal"])
assert np.all(energy["equal"] < energy["plain"])

# Number of bound levels, also with a barrier too low for the third one
V_third = HARTREE * (2 * np.pi * BOHR / L) ** 2 / (2 * m_w)
V_low = 0.22
n_low = int(np.ceil(wave_number(m_w, V_low) * L / np.pi))
for plain in (False, True):
    assert count_below_barrier(plain, V0) == n_bound
    assert count_below_barrier(plain, V_low) == n_low
assert n_low < n_bound and V_low < V_third < V0

# The stated even and odd equations at the computed levels
for n, E in enumerate(energy["BDD"], start=1):
    k, kap = wave_number(m_w, E), wave_number(m_b, V0 - E)
    trig = np.tan(k * L / 2) if n % 2 else -1 / np.tan(k * L / 2)
    assert abs(k / m_w * trig - kap / m_b) < 1e-9

# Effective-width estimate and its asymptotic accuracy
kappa0 = wave_number(m_b, V0)
depth = {"BDD": m_b / (m_w * kappa0), "plain": 1 / kappa0}
width = {name: L + 2 * d for name, d in depth.items()}
estimate = {name: HARTREE * (np.pi * BOHR / w) ** 2 / (2 * m_w)
            for name, w in width.items()}
for name in width:
    assert abs(estimate[name] / energy[name][0] - 1) < 0.03
    s = models[name][0]
    errors = [abs(root_theta(1, s, t0) - (np.pi / 2) / (1 + 1 / (s * t0)))
              for t0 in (400.0, 800.0)]
    assert abs(errors[0] / errors[1] - 8) < 0.5


def overlap(name, i, j, w_in, w_out):
    """Weighted integral of two unnormalised even states over all z."""
    a, b = theta[name][i], theta[name][j]
    ka, kb = 2 * a / L, 2 * b / L
    qa, qb = (wave_number(m_b, V0 - energy[name][x]) for x in (i, j))
    inner = quad(lambda z: np.cos(ka * z) * np.cos(kb * z), 0, L / 2)[0]
    outer = quad(lambda x: np.cos(a) * np.cos(b) * np.exp(-(qa + qb) * x),
                 0, 40 / (qa + qb))[0]
    return 2 * (w_in * inner + w_out * outer)


def cosine(name, w_in, w_out):
    return overlap(name, 0, 2, w_in, w_out) / np.sqrt(
        overlap(name, 0, 0, w_in, w_out) * overlap(name, 2, 2, w_in, w_out))


overlap_BDD = cosine("BDD", 1, 1)
overlap_plain = cosine("plain", 1, 1)
overlap_weighted = cosine("plain", m_w, m_b)
assert abs(overlap_BDD) < 1e-8 and abs(overlap_weighted) < 1e-8
assert abs(overlap_plain) > 0.01

# Flux balance at one step, wave arriving from the well material
E_scatter = 0.5
k_in, q_out = wave_number(m_w, E_scatter), wave_number(m_b, E_scatter - V0)


def flux_sum(c_w, c_b):
    """Continuity of psi and of c*psi' fixes the amplitudes r and t."""
    r, t = np.linalg.solve([[1, -1], [c_w * k_in, c_b * q_out]], [-1, c_w * k_in])
    return r**2 + (q_out / m_b) / (k_in / m_w) * t**2


flux_BDD, flux_plain = flux_sum(1 / m_w, 1 / m_b), flux_sum(1, 1)
flux_formula = 1 - (1 - m_w / m_b) * 4 * k_in * q_out / (k_in + q_out) ** 2
assert abs(flux_BDD - 1) < 1e-12
assert abs(flux_plain - flux_formula) < 1e-12 and flux_plain < 0.99

# Printed numbers
print(f"well width L = {L:.1f} angstrom")
print(f"barrier V0 = {V0:.3f} eV")
print(f"masses m_w, m_b = {m_w:.3f}, {m_b:.3f} (free-electron masses)")
print(f"hbar^2/(2 m_e) = {HARTREE * BOHR**2 / 2:.5f} eV angstrom^2")
print(f"theta0 = {theta0:.5f}, theta0/(pi/2) = {theta0 / (np.pi / 2):.5f}")
print(f"number of bound levels = {n_bound}")
print(f"barrier needed for third level = {V_third:.5f} eV")
print(f"levels with barrier {V_low:.2f} eV = {n_low}")
for name, (s, _, _) in models.items():
    print(f"s ({name}) = {s:.5f}")
E1 = energy["BDD"][0]
k1, kap1 = wave_number(m_w, E1), wave_number(m_b, V0 - E1)
print(f"BDD ground state: k = {k1:.6f}, kappa = {kap1:.6f} 1/angstrom")
print(f"BDD ground state: kL/2 = {k1*L/2:.5f}, tan = {np.tan(k1*L/2):.5f}")
print(f"(k/m_w) tan(kL/2) = {k1 / m_w * np.tan(k1 * L / 2):.5f} 1/angstrom")
print(f"kappa/m_b = {kap1 / m_b:.5f} 1/angstrom")
for n in range(n_bound):
    for name in models:
        print(f"n={n+1} {name}: theta = {theta[name][n]:.5f}, "
              f"E = {energy[name][n]:.5f} eV")
    shift = energy["plain"][n] - energy["BDD"][n]
    print(f"n={n+1} plain - BDD = {shift:.5f} eV, "
          f"{100 * shift / energy['BDD'][n]:.2f} percent of E")
spacing = {name: energy[name][1] - energy[name][0] for name in models}
for name in models:
    print(f"E2 - E1 ({name}) = {spacing[name]:.5f} eV")
spacing_error = spacing["plain"] - spacing["BDD"]
print(f"error of spacing = {spacing_error:.5f} eV, "
      f"{100 * spacing_error / spacing['BDD']:.2f} percent")
print(f"kappa0 = {kappa0:.6f} 1/angstrom")
for name in width:
    print(f"{name}: d = {depth[name]:.3f}, L+2d = {width[name]:.3f} angstrom")
    print(f"{name}: estimated E1 = {estimate[name]:.5f} eV")
print(f"m_b/m_w = {m_b / m_w:.5f}")
for name in ("BDD", "plain"):
    print(f"finite-element slope ratio out/in ({name}) = {slope_ratio[name]:.4f}")
print(f"largest finite-element energy gap = {max(fe_gap.values()):.1e} eV")
print(f"|overlap| n=1,3: BDD below 1e-8: {abs(overlap_BDD) < 1e-8}")
print(f"|overlap| n=1,3: plain = {abs(overlap_plain):.5f}")
print(f"|overlap| plain, weight m, below 1e-8: {abs(overlap_weighted) < 1e-8}")
print(f"step at E = {E_scatter:.2f} eV: k = {k_in:.6f}, q = {q_out:.6f} 1/angstrom")
print(f"flux sum: BDD = {flux_BDD:.5f}, plain = {flux_plain:.5f}")
print("OK")
```

Output:

```
well width L = 100.0 angstrom
barrier V0 = 0.240 eV
masses m_w, m_b = 0.067, 0.092 (free-electron masses)
hbar^2/(2 m_e) = 3.80998 eV angstrom^2
theta0 = 3.24827, theta0/(pi/2) = 2.06791
number of bound levels = 3
barrier needed for third level = 0.22450 eV
levels with barrier 0.22 eV = 2
s (BDD) = 0.85338
s (equal) = 1.00000
s (plain) = 1.17181
BDD ground state: k = 0.023048, kappa = 0.071175 1/angstrom
BDD ground state: kL/2 = 1.15240, tan = 2.24896
(k/m_w) tan(kL/2) = 0.77364 1/angstrom
kappa/m_b = 0.77364 1/angstrom
n=1 BDD: theta = 1.15240, E = 0.03021 eV
n=1 equal: theta = 1.19429, E = 0.03244 eV
n=1 plain: theta = 1.23377, E = 0.03462 eV
n=1 plain - BDD = 0.00442 eV, 14.62 percent of E
n=2 BDD: theta = 2.28314, E = 0.11857 eV
n=2 equal: theta = 2.33809, E = 0.12435 eV
n=2 plain: theta = 2.39273, E = 0.13023 eV
n=2 plain - BDD = 0.01166 eV, 9.83 percent of E
n=3 BDD: theta = 3.23063, E = 0.23740 eV
n=3 equal: theta = 3.23431, E = 0.23794 eV
n=3 plain: theta = 3.23740, E = 0.23840 eV
n=3 plain - BDD = 0.00099 eV, 0.42 percent of E
E2 - E1 (BDD) = 0.08836 eV
E2 - E1 (equal) = 0.09190 eV
E2 - E1 (plain) = 0.09560 eV
error of spacing = 0.00724 eV, 8.19 percent
kappa0 = 0.076127 1/angstrom
BDD: d = 18.037, L+2d = 136.075 angstrom
BDD: estimated E1 = 0.03031 eV
plain: d = 13.136, L+2d = 126.272 angstrom
plain: estimated E1 = 0.03520 eV
m_b/m_w = 1.37313
finite-element slope ratio out/in (BDD) = 1.3725
finite-element slope ratio out/in (plain) = 0.9995
largest finite-element energy gap = 1.2e-08 eV
|overlap| n=1,3: BDD below 1e-8: True
|overlap| n=1,3: plain = 0.02756
|overlap| plain, weight m, below 1e-8: True
step at E = 0.50 eV: k = 0.093769, q = 0.079235 1/angstrom
flux sum: BDD = 1.00000, plain = 0.73018
OK
```
